# Floor-averaged ion flux in a trench with specular, partly absorbing walls: a program that tests the result

```python
"""Floor-averaged ion flux in a trench with specular, partly absorbing walls.

Result under test:  flux_floor / flux_flat = R**n * (1 - (1 - R) * f)
  s = (depth / width) * tan(polar angle) * |cos(azimuth)|,  n = floor(s),  f = s - n
  R = fraction of ions retained at each wall collision
  flux_flat = ion flux on a flat horizontal surface
The independent side is a ray tracer that finds each wall intersection and
reflects the velocity vector; it does not use the unfolded picture.
Lengths are in nm and the initial ion speed is 1, so times are in nm too.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar


def floor_fraction(s, R):
    """Derived floor-averaged flux relative to the flat-surface flux."""
    n = np.floor(s)
    return R**n * (1 - (1 - R) * (s - n))


def local_flux(x_rel, s, R):
    """Derived local floor flux for a beam moving towards +x; x_rel = x/width."""
    n = math.floor(s)
    f = s - n
    q = x_rel if n % 2 == 0 else 1 - x_rel
    return R**n * (q > f) + R**(n + 1) * (q > 1 - f)


def first_contact(distance, rate, half_accel):
    """Earliest later time at which the distance to a wall becomes zero."""
    if half_accel == 0:
        times = [-distance / rate] if rate < 0 else []
    else:
        disc = rate**2 - 4 * half_accel * distance
        if disc < 0:
            return math.inf
        root = math.sqrt(disc)
        times = [(-rate + root) / (2 * half_accel),
                 (-rate - root) / (2 * half_accel)]
    return min([t for t in times if t > 1e-6], default=math.inf)


def trace_ion(x, polar, azimuth, width, depth, taper=0.0, accel=0.0,
              neutralise=True, rough=0.0, rng=None):
    """Follow one ion to the floor; return landing x, hits, grazing angles."""
    z = 0.0                                   # z points down into the trench
    vx = math.sin(polar) * math.cos(azimuth)
    vy = math.sin(polar) * math.sin(azimuth)
    vz = math.cos(polar)
    c, sn = math.cos(taper), math.sin(taper)
    grazing = []
    while True:
        assert vz > 0
        t_floor = (depth - z) / vz
        t_left = first_contact(x * c - z * sn, vx * c - vz * sn, accel * c / 2)
        t_right = first_contact((width - x) * c - z * sn,
                                -vx * c - vz * sn, -accel * c / 2)
        t = min(t_floor, t_left, t_right)
        x += vx * t + accel * t * t / 2
        z += vz * t
        vx += accel * t
        if t == t_floor:
            return x, len(grazing), grazing
        side = 1 if t_left < t_right else -1   # inward normal: (side*c, 0, -sn)
        speed = math.sqrt(vx**2 + vy**2 + vz**2)
        grazing.append(math.asin(abs(side * c * vx - sn * vz) / speed))
        tilt = taper + (rng.normal(0, rough) if rough else 0.0)
        nx, nz = side * math.cos(tilt), -math.sin(tilt)
        dot = vx * nx + vz * nz
        vx, vz = vx - 2 * dot * nx, vz - 2 * dot * nz
        dot = vx * side * c - vz * sn
        if dot < 0:                            # still heading into the wall
            vx, vz = vx - 2 * dot * side * c, vz + 2 * dot * sn
        if neutralise:
            accel = 0.0                        # a neutral feels no field


def trace_beam(count, polar, azimuth, width, depth, **options):
    starts = (np.arange(count) + 0.5) * width / count
    ions = [trace_ion(x, polar, azimuth, width, depth, **options) for x in starts]
    landing = np.array([ion[0] for ion in ions])
    hits = np.array([ion[1] for ion in ions])
    grazing = np.array([g for ion in ions for g in ion[2]])
    return landing, hits, grazing


# ---- Tests of collision number, grazing angle, average flux and profile ----
count = 1000
fine = (np.arange(4000) + 0.5) / 4000
marks = np.linspace(0.05, 1.0, 20)
worst_average = worst_profile = 0.0
cases = [(0.3, 20, 0), (1.3, 20, 0), (2.5, 40, 0), (5.0, 30, 0), (4.0, 50, 60),
         (10.0, 20, 180), (35.0, 4, 130), (60.0, 1.5, 20)]
for polar_deg, aspect_case, azimuth_deg in cases:
    polar, azimuth = math.radians(polar_deg), math.radians(azimuth_deg)
    s_case = aspect_case * math.tan(polar) * abs(math.cos(azimuth))
    landing, hits, grazing = trace_beam(count, polar, azimuth, 100.0,
                                        100.0 * aspect_case)
    assert abs(hits.mean() - s_case) < 1.5 / count
    expected_angle = math.asin(math.sin(polar) * abs(math.cos(azimuth)))
    assert np.allclose(grazing, expected_angle, atol=1e-9)
    x_rel = landing / 100.0
    if math.cos(azimuth) < 0:
        x_rel = 1 - x_rel
    for R_case in (0.0, 0.3, 0.8, 1.0):
        weight = R_case ** hits.astype(float)
        error = abs(weight.mean() - floor_fraction(s_case, R_case))
        worst_average = max(worst_average, error)
        profile = local_flux(fine, s_case, R_case)
        for mark in marks:
            traced = np.mean(weight * (x_rel < mark))
            derived = np.mean(profile * (fine < mark))
            worst_profile = max(worst_profile, abs(traced - derived))
assert worst_average < 1.5 / count     # at most about one ion is misassigned
assert worst_profile < 4.0 / count     # a few ions at strip edges and marks

# ---- Test of the largest excess over the exponential R**s ----
s_grid = np.linspace(0, 6, 1201)


def peak_excess(R):
    lam = -math.log(R)
    f_peak = 1 / (1 - R) - 1 / lam
    return f_peak, (1 - R) / lam * R**(-f_peak)


for R_case in (0.1, 0.3, 0.8, 0.95):
    assert np.all(floor_fraction(s_grid, R_case) >= R_case**s_grid * (1 - 1e-12))
    found = minimize_scalar(lambda f: -floor_fraction(2 + f, R_case) / R_case**(2 + f),
                            bounds=(0, 0.999999), method="bounded",
                            options={"xatol": 1e-9})
    f_peak, ratio_peak = peak_excess(R_case)
    assert abs(found.x - f_peak) < 1e-4 and abs(-found.fun - ratio_peak) < 1e-8

# ---- Worked example: ideal parallel beam with rough plasma-etching values ----
# The beam is assumed to reach the trench mouth without gas collisions. At the
# pressure and cross section used below, the sheath for this energy and current
# would be about 5 mm thick, over twice the mean free path, so most real ions
# would collide in it and the incoming flux would not be a single 1000 eV beam.
width, depth = 100.0, 4000.0           # nm
polar_deg, R = 2.5, 0.8
energy = 1000.0                        # eV
current = 1.0                          # mA/cm2
polar = math.radians(polar_deg)
aspect = depth / width
s = aspect * math.tan(polar)
n = math.floor(s)
f = s - n
ratio = floor_fraction(s, R)
flat_flux = current * 1e-3 / const.e   # ions per cm2 and s
count = 4000
landing, hits, grazing = trace_beam(count, polar, 0.0, width, depth)
traced_ratio = np.mean(R ** hits.astype(float))
assert abs(traced_ratio - ratio) < 1.5 / count

print(f"Trench width {width:.0f} nm, depth {depth:.0f} nm, aspect ratio {aspect:.0f}")
print(f"Incidence angle {polar_deg:.1f} deg, retained fraction R = {R:.2f}")
print(f"Ion energy {energy:.0f} eV, current density {current:.1f} mA/cm2")
print(f"Mean wall collisions s = {s:.4f}; n = {n}, f = {f:.4f}")
print(f"Share with n collisions {1 - f:.4f}, with n+1 collisions {f:.4f}")
print(f"Floor-averaged flux / flat flux, formula: {ratio:.4f}")
print(f"Floor-averaged flux / flat flux, ray tracing: {traced_ratio:.4f}")
print(f"Flat-surface ion flux: {flat_flux:.3e} cm^-2 s^-1")
print(f"Floor-averaged ion flux: {ratio * flat_flux:.3e} cm^-2 s^-1")
print(f"Exponential R**s: {R**s:.4f}; formula / exponential: {ratio / R**s:.5f}")
for R_case in (R, 0.3):
    f_peak, ratio_peak = peak_excess(R_case)
    print(f"Largest formula/exponential at R={R_case:.1f}: {ratio_peak:.4f}"
          f" at f = {f_peak:.4f}")
edges = [0.0, min(f, 1 - f), max(f, 1 - f), 1.0]
for low, high in zip(edges[:-1], edges[1:]):
    value = local_flux((low + high) / 2, s, R)
    print(f"Local flux / flat flux, x = {low * width:.2f} to "
          f"{high * width:.2f} nm: {value:.4f}")
print(f"Pure shadowing (R = 0) at this s: {floor_fraction(s, 0.0):.4f}")
print(f"Grazing angle at every wall hit: {math.degrees(grazing.mean()):.3f} deg")

# ---- Cone of uniform azimuth at the same polar angle ----
phi_fine = (np.arange(20000) + 0.5) / 20000 * math.pi / 2
cone = floor_fraction(s * np.cos(phi_fine), R).mean()
phi_coarse = (np.arange(60) + 0.5) / 60 * math.pi / 2
cone_traced = np.mean([np.mean(R ** trace_beam(200, polar, phi, width, depth)[1]
                               .astype(float)) for phi in phi_coarse])
assert abs(cone - cone_traced) < 2e-3  # 200 starts per azimuth
cone_mean_s = s * np.cos(phi_fine).mean()
print(f"Uniform-azimuth cone: flux ratio {cone:.4f}, mean s {cone_mean_s:.4f}")
print(f"Formula evaluated at the cone's mean s: {floor_fraction(cone_mean_s, R):.4f}")

# ---- Sizes of neglected effects ----
print("Neglected effects, as floor-averaged flux / flat flux:")
for R_case in (0.7, 0.9):
    print(f"  R = {R_case:.1f} instead: {floor_fraction(s, R_case):.4f}")

ion_temperature = 0.1                  # eV, transverse
spread = math.sqrt(ion_temperature / (2 * energy))
z_score = np.linspace(-6, 6, 24001)
gauss = np.exp(-z_score**2 / 2)
slopes = np.abs(math.tan(polar) + spread * z_score)
spread_ratio = np.sum(gauss * floor_fraction(aspect * slopes, R)) / gauss.sum()
print(f"  transverse ion temperature {ion_temperature:.1f} eV"
      f" (rms {math.degrees(spread):.3f} deg): {spread_ratio:.4f}")

wall_voltage = 0.5                     # V between the two walls
lateral_energy = energy * math.sin(polar)**2
assert lateral_energy > wall_voltage   # lateral motion never turns back
accel = wall_voltage / (2 * energy * width)
shift = aspect**2 * wall_voltage / (4 * energy * math.cos(polar)**2)
low_bound, high_bound = floor_fraction(s + shift, R), floor_fraction(s - shift, R)
print(f"  lateral ion energy {lateral_energy:.3f} eV,"
      f" wall voltage difference {wall_voltage:.1f} V")
print(f"  largest shift of s {shift:.4f}; flux bounds {low_bound:.4f}"
      f" to {high_bound:.4f}")
for label, sign, neutralise in (("along tilt, neutralised at first hit", 1, True),
                                ("against tilt, neutralised at first hit", -1, True),
                                ("along tilt, charge kept", 1, False)):
    hits_field = trace_beam(count, polar, 0.0, width, depth, accel=sign * accel,
                            neutralise=neutralise)[1]
    field_ratio = np.mean(R ** hits_field.astype(float))
    assert low_bound - 1.5 / count < field_ratio < high_bound + 1.5 / count
    print(f"  force {label}: {field_ratio:.4f}")

taper_deg = 0.1
taper = math.radians(taper_deg)
floor_width = width - 2 * depth * math.tan(taper)
_, hits_taper, grazing_taper = trace_beam(count, polar, 0.0, width, depth, taper=taper)
reaching = np.mean(R ** hits_taper.astype(float))
print(f"  taper {taper_deg:.1f} deg per wall: floor width {floor_width:.2f} nm,"
      f" mean hits {hits_taper.mean():.4f}")
print(f"  taper: fraction reaching floor {reaching:.4f},"
      f" flux per floor area {reaching * width / floor_width:.4f}")
print(f"  taper: largest grazing angle {math.degrees(grazing_taper.max()):.3f} deg")

# Slopes are drawn without weighting by how often a grazing beam strikes them.
# That weighting favours facets turned towards the beam and lowers the flux
# ratio to about 0.666, below the smooth-wall value.
rough_deg = 0.5
hits_rough = trace_beam(20000, polar, 0.0, width, depth, rough=math.radians(rough_deg),
                        rng=np.random.default_rng(7))[1]
weight_rough = R ** hits_rough.astype(float)
print(f"  random wall slopes, not weighted by hit rate, rms {rough_deg:.1f} deg: {weight_rough.mean():.3f}"
      f" (standard error below {weight_rough.std() / math.sqrt(20000):.4f})")

pressure, gas_temperature, cross_section = 20.0, 400.0, 1e-14  # mTorr, K, cm2
density = pressure * 1e-3 * const.torr / (const.k * gas_temperature)   # m^-3
free_path = 1 / (density * cross_section * 1e-4)                       # m
path = depth * 1e-9 / math.cos(polar)                                 # m
print(f"Gas: {pressure:.0f} mTorr, {gas_temperature:.0f} K,"
      f" cross section {cross_section:.0e} cm2")
print(f"Gas mean free path {free_path * 1e3:.2f} mm;"
      f" collision probability in trench {-math.expm1(-path / free_path):.2e}")
image_energy = const.e / (16 * math.pi * const.epsilon_0 * width / 2 * 1e-9)
print(f"Image attraction to one metal wall at mid-trench: {image_energy:.4f} eV")

print("verified")
```

Running it gives:

```
Trench width 100 nm, depth 4000 nm, aspect ratio 40
Incidence angle 2.5 deg, retained fraction R = 0.80
Ion energy 1000 eV, current density 1.0 mA/cm2
Mean wall collisions s = 1.7464; n = 1, f = 0.7464
Share with n collisions 0.2536, with n+1 collisions 0.7464
Floor-averaged flux / flat flux, formula: 0.6806
Floor-averaged flux / flat flux, ray tracing: 0.6806
Flat-surface ion flux: 6.242e+15 cm^-2 s^-1
Floor-averaged ion flux: 4.248e+15 cm^-2 s^-1
Exponential R**s: 0.6773; formula / exponential: 1.00489
Largest formula/exponential at R=0.8: 1.0062 at f = 0.5186
Largest formula/exponential at R=0.3: 1.1944 at f = 0.5980
Local flux / flat flux, x = 0.00 to 25.36 nm: 1.4400
Local flux / flat flux, x = 25.36 to 74.64 nm: 0.6400
Local flux / flat flux, x = 74.64 to 100.00 nm: 0.0000
Pure shadowing (R = 0) at this s: 0.0000
Grazing angle at every wall hit: 2.500 deg
Uniform-azimuth cone: flux ratio 0.7896, mean s 1.1118
Formula evaluated at the cone's mean s: 0.7821
Neglected effects, as floor-averaged flux / flat flux:
  R = 0.7 instead: 0.5432
  R = 0.9 instead: 0.8328
  transverse ion temperature 0.1 eV (rms 0.405 deg): 0.6815
  lateral ion energy 1.903 eV, wall voltage difference 0.5 V
  largest shift of s 0.2004; flux bounds 0.6485 to 0.7126
  force along tilt, neutralised at first hit: 0.6570
  force against tilt, neutralised at first hit: 0.7000
  force along tilt, charge kept: 0.6680
  taper 0.1 deg per wall: floor width 86.04 nm, mean hits 2.0520
  taper: fraction reaching floor 0.6348, flux per floor area 0.7378
  taper: largest grazing angle 3.000 deg
  random wall slopes, not weighted by hit rate, rms 0.5 deg: 0.684 (standard error below 0.0007)
Gas: 20 mTorr, 400 K, cross section 1e-14 cm2
Gas mean free path 2.07 mm; collision probability in trench 1.93e-03
Image attraction to one metal wall at mid-trench: 0.0072 eV
verified
```
